# Chemical-Potential Window of a Compound Surface from Elemental Precipitation Limits: a numerical check

```python
"""
Result under test: for a compound A_m B_n in equilibrium with its surface,
with no precipitation of the elements, the chemical potential of B obeys
    dH/n <= mu_B - g_B <= 0,
so the window has width |dH|/n (and |dH|/m for A).
Symbols: g_A, g_B  energy per atom of the elemental phases (eV)
         g         energy per formula unit of the compound (eV)
         dH        formation enthalpy per formula unit, g - m g_A - n g_B
         gamma     surface energy (eV per square angstrom)
Independent road: minimum energy of a closed system over all phase amounts
(linear programming); chemical potentials are then differences of this
minimum energy when one atom is added or removed.
The model is static (T = 0) at zero pressure, with pair energies.
"""
import itertools
import numpy as np
from scipy.optimize import linprog, brentq
from scipy.constants import e as charge, physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
JOULE_PER_M2 = charge * 1e20          # from eV per square angstrom

# ---- model parameters (round numbers) ----
a = 5.0                # cubic lattice constant of AB2, angstrom
d_metal = 2.8          # nearest-neighbour distance in fcc A, angstrom
d_molecule = 1.25      # bond length of B2, angstrom
PAIR_RULE = [          # species pair, distance, energy in eV
    ("AA", d_metal, -0.5),
    ("AB", a * np.sqrt(3) / 4, -1.6),
    ("BB", a / 2, 0.2),
    ("BB", d_molecule, -5.0),
]


def pair_sum(species, positions, periods):
    """Energy per cell; periods lists the lattice vectors (may be empty)."""
    positions = np.array(positions, float)
    labels = np.array(species)
    total = 0.0
    for shift in itertools.product((-1, 0, 1), repeat=len(periods)):
        offset = np.zeros(3)
        for count, vector in zip(shift, periods):
            offset = offset + count * np.array(vector, float)
        difference = positions[:, None] - positions[None, :] - offset
        distance = np.linalg.norm(difference, axis=2)
        for pair, length, energy in PAIR_RULE:
            near = np.abs(distance - length) < 0.01
            first = labels[:, None] == pair[0]
            second = labels[None, :] == pair[1]
            weight = 0.5 if pair[0] == pair[1] else 1.0
            total += weight * energy * np.sum(near & first & second)
    return total


# ---- bulk phases ----
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
a_metal = d_metal * np.sqrt(2)
g_A = pair_sum(["A"] * 4, fcc * a_metal, np.eye(3) * a_metal) / 4
E_B2 = pair_sum(["B"] * 2, [[0, 0, 0], [0, 0, d_molecule]], [])
g_B = E_B2 / 2
tetrahedral = np.array(list(itertools.product((.25, .75), repeat=3)))
g = pair_sum(["A"] * 4 + ["B"] * 8,
             np.vstack([fcc, tetrahedral]) * a, np.eye(3) * a) / 4
dH = g - g_A - 2 * g_B
assert dH < 0


# ---- closed system: phases are (atoms A, atoms B, slabs, energy) ----
def closed_system(phases, n_A, n_B, n_slabs=0):
    table = np.array(phases, float)
    answer = linprog(table[:, 3], A_eq=table[:, :3].T,
                     b_eq=[n_A, n_B, n_slabs], bounds=(0, None),
                     method="highs")
    assert answer.status == 0
    return answer.fun, answer.x


def window_from_kink(phases, m, n, element):
    """One-sided energy differences at exact stoichiometry."""
    N = np.array([100 * m, 100 * n])
    step = np.array([1, 0]) if element == "A" else np.array([0, 1])
    middle = closed_system(phases, *N)[0]
    above = closed_system(phases, *(N + step))[0]
    below = closed_system(phases, *(N - step))[0]
    return middle - below, above - middle


metal = (1, 0, 0, g_A)
gas = (0, 2, 0, E_B2)
compound = (1, 2, 0, g)
elements = [metal, gas]
low_B, high_B = window_from_kink(elements + [compound], 1, 2, "B")
low_A, high_A = window_from_kink(elements + [compound], 1, 2, "A")
assert np.allclose([low_B - g_B, high_B - g_B], [dH / 2, 0], atol=1e-6)
assert np.allclose([low_A - g_A, high_A - g_A], [dH, 0], atol=1e-6)
# opposite ends of the two windows belong together
assert abs(low_A + 2 * high_B - g) < 1e-6
assert abs(high_A + 2 * low_B - g) < 1e-6

# other stoichiometries, with a chosen formation enthalpy
trial_dH = -3.0
for m, n in [(1, 1), (2, 3), (3, 1), (2, 1)]:
    trial = (m, n, 0, m * g_A + n * g_B + trial_dH)
    low, high = window_from_kink(elements + [trial], m, n, "B")
    assert abs((high - low) + trial_dH / n) < 1e-6
    low, high = window_from_kink(elements + [trial], m, n, "A")
    assert abs((high - low) + trial_dH / m) < 1e-6

# positive formation enthalpy: the compound does not form at all
unstable = (1, 2, 0, g_A + 2 * g_B + 0.5)
assert closed_system(elements + [unstable], 100, 200)[1][2] < 1e-7


# ---- competing compounds A_p B_q ----
def competing_edge(p, q, dH_pq, m=1, n=2):
    """Limit on mu_B - g_B set by precipitation of A_p B_q."""
    return (dH_pq - p * dH / m) / (q - p * n / m)


dH_AB, dH_AB_weak, dH_AB3 = -2.2, -1.5, -3.9
AB = (1, 1, 0, g_A + g_B + dH_AB)
AB_weak = (1, 1, 0, g_A + g_B + dH_AB_weak)
AB3 = (1, 3, 0, g_A + 3 * g_B + dH_AB3)
edge_AB = competing_edge(1, 1, dH_AB)
edge_AB_weak = competing_edge(1, 1, dH_AB_weak)
edge_AB3 = competing_edge(1, 3, dH_AB3)
kink = window_from_kink(elements + [compound, AB], 1, 2, "B")
assert np.allclose(np.array(kink) - g_B, [edge_AB, 0], atol=1e-6)
kink = window_from_kink(elements + [compound, AB, AB3], 1, 2, "B")
assert np.allclose(np.array(kink) - g_B, [edge_AB, edge_AB3], atol=1e-6)
kink = window_from_kink(elements + [compound, AB_weak], 1, 2, "B")
assert edge_AB_weak < dH / 2
assert np.allclose(np.array(kink) - g_B, [dH / 2, 0], atol=1e-6)


# ---- (001) slabs of AB2, one cell of area a*a on each face ----
def make_slab(termination, inner_layers):
    species, positions = [], []
    for k in range(inner_layers + 1):
        sites = [(0, 0), (.5, .5)] if k % 2 == 0 else [(.5, 0), (0, .5)]
        for x, y in sites:
            species.append("A")
            positions.append((x * a, y * a, k * a / 2))
    full = [(.25, .25), (.75, .75), (.25, .75), (.75, .25)]
    outer = {"A": [], "half": full[:2], "B": full}[termination]
    for k in range(-1, inner_layers + 1):
        inside = 0 <= k < inner_layers
        for x, y in (full if inside else outer):
            species.append("B")
            positions.append((x * a, y * a, (k + .5) * a / 2))
    energy = pair_sum(species, positions, [(a, 0, 0), (0, a, 0)])
    return species.count("A"), species.count("B"), energy


NAMES = ["A", "half", "B"]
slabs = {name: make_slab(name, 3) for name in NAMES}
thick = {name: make_slab(name, 6) for name in NAMES}
area = a * a


def gamma(slab, dmu_B):
    n_A, n_B, energy = slab
    mu_B = g_B + dmu_B
    mu_A = g - 2 * mu_B
    return (energy - n_A * mu_A - n_B * mu_B) / (2 * area)


excess = {name: slabs[name][1] - 2 * slabs[name][0] for name in NAMES}
for name in NAMES:
    for dmu in (dH / 2, -0.7, 0.0):
        assert abs(gamma(slabs[name], dmu) - gamma(thick[name], dmu)) < 1e-10
    change = gamma(slabs[name], 0.0) - gamma(slabs[name], dH / 2)
    assert abs(change + excess[name] * abs(dH) / 2 / (2 * area)) < 1e-10


def crossing(first, second):
    return brentq(lambda x: gamma(slabs[first], x) - gamma(slabs[second], x),
                  -10, 10)


cross_A_half = crossing("A", "half")
cross_half_B = crossing("half", "B")
assert dH / 2 < cross_A_half < 0 < cross_half_B

# ---- one slab competes with the bulk phases for the same atoms ----
slab_phases = [(slabs[s][0], slabs[s][1], 1, slabs[s][2]) for s in NAMES]
everything = slab_phases + elements + [compound]
for extra_B in range(-12, 13):
    amounts = closed_system(everything, 200, 400 + extra_B, 1)[1]
    assert amounts[2] < 1e-7            # full B termination never appears
    if extra_B <= -4:
        assert abs(amounts[0] - 1) < 1e-6
    if extra_B >= 0:
        assert abs(amounts[1] - 1) < 1e-6
# while two terminations coexist, mu_B sits at their crossing
marginal = (closed_system(everything, 200, 399, 1)[0]
            - closed_system(everything, 200, 398, 1)[0])
assert abs(marginal - g_B - cross_A_half) < 1e-6

# weaken the B2 bond: does precipitation really exclude the B termination?
fraction_B = {}
for raise_per_atom in (0.2, 0.4):
    weak_gas = (0, 2, 0, E_B2 + 2 * raise_per_atom)
    phases = slab_phases + [metal, weak_gas, compound]
    fraction_B[raise_per_atom] = closed_system(phases, 200, 410, 1)[1][2]
assert fraction_B[0.2] < 1e-7 and abs(fraction_B[0.4] - 1) < 1e-6

# ---- output ----
print(f"lattice constant of AB2: {a:.2f} angstrom")
print(f"fcc A neighbour distance: {d_metal:.2f} angstrom")
print(f"B2 bond length: {d_molecule:.2f} angstrom")
for pair, length, energy in PAIR_RULE:
    print(f"pair {pair} at {length:.3f} angstrom: {energy:.2f} eV")
print(f"g_A, element A: {g_A:.3f} eV per atom")
print(f"E(B2), molecule: {E_B2:.3f} eV")
print(f"g_B, element B: {g_B:.3f} eV per atom")
print(f"g, compound AB2: {g:.3f} eV per formula unit")
print(f"formation enthalpy dH: {dH:.3f} eV per formula unit")
print(f"closed system, mu_B on removing B: {low_B:.3f} eV")
print(f"closed system, mu_B on adding B: {high_B:.3f} eV")
print(f"window width for B: {high_B - low_B:.3f} eV"
      f" = {(high_B - low_B) / HARTREE_EV:.5f} hartree")
print(f"closed system, mu_A on removing A: {low_A:.3f} eV")
print(f"closed system, mu_A on adding A: {high_A:.3f} eV")
print(f"window width for A: {high_A - low_A:.3f} eV"
      f" = {(high_A - low_A) / HARTREE_EV:.5f} hartree")
print(f"competing AB, dH {dH_AB:.2f} eV: dmu_B >= {edge_AB:.3f} eV")
print(f"weaker AB, dH {dH_AB_weak:.2f} eV: dmu_B >= {edge_AB_weak:.3f} eV")
print(f"competing AB3, dH {dH_AB3:.2f} eV: dmu_B <= {edge_AB3:.3f} eV")
print(f"area of one slab face: {area:.2f} square angstrom")
for name in NAMES:
    n_A, n_B, energy = slabs[name]
    print(f"slab {name}: N_A {n_A}, N_B {n_B}, excess B {excess[name]},"
          f" energy {energy:.3f} eV")
for name in NAMES:
    print(f"gamma {name}: A-rich {gamma(slabs[name], dH / 2):.4f},"
          f" B-rich {gamma(slabs[name], 0.0):.4f} eV/angstrom^2")
print(f"crossing A/half: dmu_B = {cross_A_half:.3f} eV")
print(f"crossing half/B: dmu_B = {cross_half_B:.3f} eV")
print(f"mu_B - g_B while A and half coexist: {marginal - g_B:.3f} eV")
best_A_rich = min(gamma(slabs[s], dH / 2) for s in NAMES)
best_B_rich = min(gamma(slabs[s], 0.0) for s in NAMES)
print(f"lowest gamma, A-rich end: {best_A_rich * JOULE_PER_M2:.3f} J/m^2")
print(f"lowest gamma, B-rich end: {best_B_rich * JOULE_PER_M2:.3f} J/m^2")
for shift, fraction in fraction_B.items():
    print(f"B2 raised by {shift:.1f} eV per atom: B-terminated fraction"
          f" {abs(fraction):.2f}")
print("verified")
```

Running it gives:

```
lattice constant of AB2: 5.00 angstrom
fcc A neighbour distance: 2.80 angstrom
B2 bond length: 1.25 angstrom
pair AA at 2.800 angstrom: -0.50 eV
pair AB at 2.165 angstrom: -1.60 eV
pair BB at 2.500 angstrom: 0.20 eV
pair BB at 1.250 angstrom: -5.00 eV
g_A, element A: -3.000 eV per atom
E(B2), molecule: -5.000 eV
g_B, element B: -2.500 eV per atom
g, compound AB2: -11.600 eV per formula unit
formation enthalpy dH: -3.600 eV per formula unit
closed system, mu_B on removing B: -4.300 eV
closed system, mu_B on adding B: -2.500 eV
window width for B: 1.800 eV = 0.06615 hartree
closed system, mu_A on removing A: -6.600 eV
closed system, mu_A on adding A: -3.000 eV
window width for A: 3.600 eV = 0.13230 hartree
competing AB, dH -2.20 eV: dmu_B >= -1.400 eV
weaker AB, dH -1.50 eV: dmu_B >= -2.100 eV
competing AB3, dH -3.90 eV: dmu_B <= -0.300 eV
area of one slab face: 25.00 square angstrom
slab A: N_A 8, N_B 12, excess B -4, energy -70.400 eV
slab half: N_A 8, N_B 16, excess B 0, energy -82.400 eV
slab B: N_A 8, N_B 20, excess B 4, energy -91.200 eV
gamma A: A-rich 0.1040, B-rich 0.2480 eV/angstrom^2
gamma half: A-rich 0.2080, B-rich 0.2080 eV/angstrom^2
gamma B: A-rich 0.3760, B-rich 0.2320 eV/angstrom^2
crossing A/half: dmu_B = -0.500 eV
crossing half/B: dmu_B = 0.300 eV
mu_B - g_B while A and half coexist: -0.500 eV
lowest gamma, A-rich end: 1.666 J/m^2
lowest gamma, B-rich end: 3.333 J/m^2
B2 raised by 0.2 eV per atom: B-terminated fraction 0.00
B2 raised by 0.4 eV per atom: B-terminated fraction 1.00
verified
```
